\section*{Retained dose and error-function profile under a sputtered, receding surface, part 2}

A solid of atomic density $N$ is implanted with ions that each sputter $Y$ host atoms. The problem is how many implanted atoms it retains per unit area, the dose $Q$. The model assumes a flat surface, constant $Y$ and the same depth distribution for every ion; implanted atoms take up no volume and do not move after coming to rest.

At fluence $F$ and flux $J=dF/dt$, the surface has receded by $L=YF/N$ and moves at speed $v=YJ/N$. Depth $x$ is measured inward from the present surface. Stopping depths have a Gaussian density $g(x)$ of mean $R_p$ and standard deviation $s$, with $a=R_p/s$. Ions at negative depth, a fraction $P(-a)$, count as reflected: they sputter but are not implanted. The fraction stopping deeper than $x$ is $G(x)$. With $p(y)=e^{-y^2/2}/\sqrt{2\pi}$ and $P(y)=\int_{-\infty}^{y}p(t)\,dt$, the density of implanted atoms is
\begin{align}
n(x,F)&=\frac NY\left[P\!\left(\frac{x-R_p+L}{s}\right)-P\!\left(\frac{x-R_p}{s}\right)\right]\nonumber\\
&=\frac NY\left[P\!\left(\frac{R_p-x}{s}\right)-P\!\left(\frac{R_p-x-L}{s}\right)\right].
\label{pform}
\end{align}
Its maximum lies at
\begin{equation}
x_{\max}=R_p-\frac L2 .
\label{peak}
\end{equation}
The dose follows from
\begin{equation}
K(\zeta)=\zeta\,P\!\left(\frac\zeta s\right)+s\,p\!\left(\frac\zeta s\right)
\label{K}
\end{equation}
as
\begin{equation}
Q(F)=\frac NY\left[K(R_p)-K(R_p-L)\right],\qquad
Q_\infty=\frac NY\,K(R_p).
\label{dose}
\end{equation}
For small $s/R_p$ the saturated dose $Q_\infty$ is close to $NR_p/Y$; the excess is $0.013\,\%$ at $a=3$. For any depth density $g$ with a finite mean depth,
\begin{equation}
Q_\infty=\frac NY\int_0^\infty G(x)\,dx=\frac NY\int_0^\infty x\,g(x)\,dx .
\label{general}
\end{equation}

The example is tin ions of about $30$ keV entering Ga$_2$O$_3$, with $R_p=12$ nm, $s=4$ nm and $Y=5$. Depths are in nm, densities in cm$^{-3}$ and doses in cm$^{-2}$, unless marked otherwise. The symbols $u(x)$, $\beta$, $D$, $q$, $E_d$, $\kappa$ and $r$ are defined where they first appear below.

\section{A worked case and the cost of the assumptions}

The symbols carry over from the first half: $N$ is the atomic density, $Y$ the number of atoms sputtered per ion, $F$ the fluence, $J$ the flux, $L=YF/N$ the recession and $v=YJ/N$ its speed. The implant has mean depth $R_p$ and straggle $s$, with $a=R_p/s$, and $G(x)=P[(R_p-x)/s]$ is the fraction of ions stopping deeper than $x$, where $P$ is the normal distribution and $p$ its density. The retained dose is $Q=(N/Y)[K(R_p)-K(R_p-L)]$ with $K(\zeta)=\zeta P(\zeta/s)+s\,p(\zeta/s)$, and the steady density is $n_\infty=(N/Y)\,G(x)$.

Consider tin ions of about $30$ keV entering Ga$_2$O$_3$. Rough typical values are $R_p=12$ nm, $s=4$ nm and $Y=5$, where $Y$ counts gallium and oxygen atoms in the formulas above; in the treatment of swelling below it counts the sputtered tin as well. The distinction matters only when tin is no longer dilute. The atomic density follows from the mass density, $5.95$ g/cm$^3$, and the molar mass, $187.443$ g/mol, with five atoms in each formula unit:
\begin{equation}
N=\frac{5\times5.95}{187.443}\times6.022\times10^{23}\ \mathrm{cm^{-3}}
=9.56\times10^{22}\ \mathrm{cm^{-3}} .
\end{equation}
The plateau density is $N/Y=1.91\times10^{22}$ cm$^{-3}$, and the saturated dose is
\begin{equation}
\frac{NR_p}{Y}=1.91\times10^{22}\ \mathrm{cm^{-3}}\times1.2\times10^{-6}\ \mathrm{cm}
=2.29\times10^{16}\ \mathrm{cm^{-2}},
\end{equation}
or $229$ ions per nm$^2$. Here $a=3$, so the correction for straggle, $0.013\,\%$, is far below the uncertainty of the inputs.

At the fluence $2.29\times10^{16}$ cm$^{-2}$ the recession is $L=R_p=12$ nm. The shortfall from saturation is then $K(0)/K(R_p)$, which is $(4/\sqrt{2\pi})/12.0=0.133$, and the retained dose is $86.7\,\%$ of its limit, or $1.99\times10^{16}$ cm$^{-2}$. At this fluence the maximum lies at $12-12/2=6$ nm and has the density $1.66\times10^{22}$ cm$^{-3}$. The densities at the surface and at $12$ nm are equal, $9.53\times10^{21}$ cm$^{-3}$, because the profile is symmetric about its maximum. In the steady state the surface density has doubled to $1.91\times10^{22}$ cm$^{-3}$, while at $12$ nm it has risen only to $9.56\times10^{21}$ cm$^{-3}$. The deep side settles first: the density still missing at depth $x$ is $(N/Y)P[(R_p-x-L)/s]$, which decreases as $x$ increases.

Saturation to $99\,\%$ requires $K(R_p-L)=0.01\,K(R_p)$, whose numerical solution is $L=17.96$ nm. The fluence is $3.43\times10^{16}$ cm$^{-2}$. A current density of $10$ $\mu$A/cm$^2$ of singly charged ions delivers it in about $550$ s, with the surface receding at $0.033$ nm/s. The maximum reaches the surface at $4.59\times10^{16}$ cm$^{-2}$, when the dose has practically stopped growing.

The first limit of the model is visible in the plateau. Its density is a fraction $P(a)/Y\simeq1/Y$ of the atomic density, here $20\,\%$. The implant is then a major constituent, and neglecting its volume needs justification. For $Y$ near or below $1$ the formula would put as many implanted atoms as host atoms, or more, into the same volume, so that the total density would be about $2N$ or more.

Swelling can be included by keeping the total density of host and implanted atoms equal to $N$, while the depth distribution below the surface stays as before. This gives an implanted atom the volume of an average host atom. From here on in this estimate $Y$ counts host and implanted atoms together. Let $u(x)$ be the speed at which material at depth $x$ approaches the surface in the steady state. The surface loses $YJ$ atoms per unit area and time. The layer between the surface and $x$ receives $J[P(a)-G(x)]$ of them directly from the beam, since $G(0)=P(a)$. The rest must rise from below:
\begin{equation}
N\,u(x)=J\,[\,Y-P(a)+G(x)\,].
\end{equation}
The implanted atoms that rise through depth $x$ are those that stopped deeper, so $n\,u=J\,G(x)$. Dividing this by the previous equation gives
\begin{equation}
n(x)=\frac{N\,G(x)}{Y-P(a)+G(x)} .
\label{swell}
\end{equation}
A steady state requires host material to rise from great depth, where $G=0$, and hence $Y>P(a)$. With fewer sputtered atoms the solid grows instead of eroding.

For a sharp range, $P(a)=1$, and $G=1$ down to $R_p$. Equation (\ref{swell}) then gives $n=N/Y$ there, and the saturated dose is again $NR_p/Y$. Swelling changes the dose through the edge of the profile. With $P(a)\simeq1$ the density differs from the dilute result by
\begin{equation}
\frac{NG}{Y-1+G}-\frac{NG}{Y}=\frac{N\,G(1-G)}{Y\,(Y-1+G)},
\label{diff}
\end{equation}
which is not negative. Its integral over depth can be bracketed. With $y=(R_p-x)/s$, and the lower limit $x=0$ extended to $-\infty$ at negligible cost, $\int G(1-G)\,dx=s\int P(1-P)\,dy$. Integration by parts gives
\begin{equation}
\int_{-\infty}^{\infty}P(1-P)\,dy=-\int y\,p\,(1-2P)\,dy=2\int y\,p\,P\,dy=2\int p^2\,dy=\frac1{\sqrt\pi}.
\end{equation}
The term $\int y\,p\,dy$ vanishes by symmetry, the third step uses $y\,p=-p'$ and another integration by parts, and the last uses $p^2=e^{-y^2}/(2\pi)$. The integral of $G(1-G)$ is therefore $4/\sqrt\pi=2.26$ nm. The factor $Y-1+G$ lies between $4$ and $5$, so the increase relative to $NR_p/Y$ lies between $2.26/(12\times5)=3.8\,\%$ and $2.26/(12\times4)=4.7\,\%$. Direct integration of equation (\ref{swell}) gives $4.2\,\%$. A layer-by-layer calculation, in which implants thickened the layers and atoms were removed from the top in steps of $0.05$ nm up to a total of $60$ nm, agreed with that integral to within $0.4\,\%$ of the dose.

The sign of this correction depends on two choices. It compares a total yield of $5$ with a host yield of $5$. If the host yield is held at $5$, the total yield in the steady state is about $6$, and equation (\ref{swell}) gives $1.98\times10^{16}$ cm$^{-2}$, about $14\,\%$ below the dilute value. It also assumes equal volumes. If an implanted atom occupies $\beta/N$, the host current $J[Y-P(a)]$ and the implant current $JG$ give $Nu=J[Y-P(a)+\beta G]$, so $\beta G$ replaces $G$ in the denominator of equation (\ref{swell}) and the plateau falls to about $N/(Y-1+\beta)$. For $Y=5$ the dose is then about $4\,\%$ below $NR_p/Y$ at $\beta=1.5$, and about $17\,\%$ below it, $1.90\times10^{16}$ cm$^{-2}$, at $\beta=2.6$, the value for metallic tin.

The second neglected effect is the motion of implanted atoms. Later ions displace them, and heat may let them diffuse. Describe both by one uniform diffusivity $D$, at fixed $v$ and in the dilute model. In the frame of the surface, implanted atoms are carried towards $x=0$ with the current $vn$, and diffusion adds $D\,dn/dx$ in the same direction when the density increases with depth. In the steady state the current leaving a thin layer exceeds the current entering from below by what the beam deposits in it:
\begin{equation}
\frac{d}{dx}\left(v\,n+D\,\frac{dn}{dx}\right)+J\,g(x)=0 .
\end{equation}
The current vanishes at great depth. Integrating from $x$ to infinity therefore gives
\begin{equation}
v\,n+D\,\frac{dn}{dx}=J\,G(x).
\label{first}
\end{equation}
At the surface this current must equal the rate of sputtering. Let an implanted atom be sputtered $q$ times as readily as the average atom, while the total yield is held fixed. The rate is then $q\,v\,n(0)$, and equation (\ref{first}) at $x=0$ gives $n(0)=J\,P(a)/(qv)$.

Now integrate equation (\ref{first}) over the solid. The first term gives $vQ_\infty$, the second gives $-D\,n(0)$, and the right side gives $J\,K(R_p)$, because $\int_0^\infty G\,dx=K(R_p)$. With $J/v=N/Y$,
\begin{equation}
Q_\infty=\frac NY\left[K(R_p)+\frac{P(a)}{q}\,\frac Dv\right].
\label{mix}
\end{equation}
A uniform diffusivity thus raises the dose. For $q=1$ the gain arises mainly at the deep edge of the profile, where the density falls with depth and diffusion carries atoms further in. Motion confined to the plateau near the surface would add almost nothing for $q=1$, and for $q$ well above $1$ it would lower the dose, because the density there then increases with depth. For $q=1$ and a length $D/v$ small compared with $s$, the left side of equation (\ref{first}) is nearly $v\,n(x+D/v)$, so the edge of the steady profile is displaced inward by about $D/v$. For $q\ne1$ there is in addition a surface layer that varies as $e^{-vx/D}$, the solution of equation (\ref{first}) without its right side.

The size of $D/v$ for mixing can be estimated from a count of displacements. Suppose that $80\,\%$ of the ion energy goes into atomic collisions, spread evenly over a depth $2R_p$. The deposited energy is $0.8\times30\,000/24=1000$ eV per nm of depth for each ion. The usual estimate of the number of displaced atoms is $0.8$ times the deposited energy divided by $2E_d$, with a displacement energy $E_d$ of roughly $25$ eV. Each atom is then displaced
\begin{equation}
\kappa=\frac{0.4\times1000}{95.6\times25}=0.167
\end{equation}
times per unit fluence of one ion per nm$^2$, with $N=95.6$ nm$^{-3}$. Over the fluence $NR_p/Y$ this makes $38$ displacements per atom. If each is a random jump of root-mean-square length $r$, the mean square along the depth axis is $r^2/3$ per jump. In a time $t$ there are $\kappa Jt$ jumps, and setting $\kappa Jt\,r^2/3=2Dt$ gives $D=\kappa Jr^2/6$. Dividing by $v=YJ/N$ removes the flux:
\begin{equation}
\frac Dv=\frac{\kappa N r^2}{6Y}=\frac{0.167\times95.6\times1^2}{6\times5}\ \mathrm{nm}=0.53\ \mathrm{nm}
\end{equation}
for a rough value $r=1$ nm. By equation (\ref{mix}) the dose rises by $0.53/12.0=4.4\,\%$ if tin sputters like the average atom, and by $8.9\,\%$ if it sputters half as readily. The estimate scales as $r^2$, and $r$ is poorly known, so it fixes little more than the order of magnitude.

For thermal diffusion the question can be turned round. With $q=1$, an increase of $5\,\%$ requires $D/v=0.05\times12.0=0.60$ nm, and with $v=0.0327$ nm/s this means $D=0.0196$ nm$^2$/s, or $2.0\times10^{-16}$ cm$^2$/s. This threshold has to be compared with the diffusivity at the temperature of the target during implantation. The beam brings $30$ kV $\times$ $10$ $\mu$A/cm$^2=0.30$ W/cm$^2$. If the target lost heat only by radiation from one face, with emissivity $0.8$ and surroundings at $300$ K, it would settle near $520$ K. Cooling through the holder lowers this value.

Plasma implantation adds a spread of energies, since some ions collide in the sheath or arrive while the voltage is rising. Equation (\ref{general}) covers this case when $Y$ is the same for all ions. Suppose that $20\,\%$ of the ions have their whole depth distribution shrunk by a factor spread evenly between $0$ and $1$. Their mean depth is half that of the others, so the mean over all ions, and with it the saturated dose, is multiplied by $0.8+0.2\times0.5=0.9$. A calculation that followed two million random ions with this distribution reproduced the reduced dose within five times its statistical error. In a real plasma implant the slower ions usually sputter less as well. The saturated dose is then $N$ times the mean implanted depth divided by the mean yield, and the lower mean yield can offset much of the reduction.

The dose also depends directly on the yield. At fixed $N$ and $R_p$ the saturated dose varies as $1/Y$: it is $25\,\%$ higher for $Y=4$ than for $Y=5$, and $17\,\%$ lower for $Y=6$. A real yield changes as the surface fills with the implanted element, and the value that counts for saturation is the one for the altered surface, not for the fresh crystal.

At a fluence of $10^{15}$ cm$^{-2}$, far below saturation, the model surface recedes by $0.5$ nm and $99.8\,\%$ of the ions are retained; at $10^{16}$ cm$^{-2}$ the figures are $5.2$ nm and $98.6\,\%$. Erosion is thus a minor loss up to $10^{16}$ cm$^{-2}$ at these values of $R_p$, $s$ and $Y$, and it becomes the controlling limit above about $2\times10^{16}$ cm$^{-2}$. There the result is only as good as the yield put into it: a change of one atom per ion moves the dose by some $20\,\%$. A tin fraction of $20\,\%$ also raises questions of solubility, new phases and crystal damage, which the model does not address. For these inputs the saturated dose is best quoted as roughly $2\times10^{16}$ cm$^{-2}$. Mixing raises the simple value of $2.29\times10^{16}$ cm$^{-2}$ by some per cent, while swelling raises or lowers it according to the volume taken by the tin. With $Y$ between $4$ and $6$ and $\beta$ between $1$ and $2.6$ the estimates run from about $1.6\times10^{16}$ to $3.2\times10^{16}$ cm$^{-2}$. It describes the state before annealing; a later anneal may redistribute the tin or drive some of it out through the surface. The numerical output below lists the values at further depths and fluences.

\section*{Computed results}
\begin{verbatim}
INPUTS (rough typical values, Sn into Ga2O3)
mass density 5.95 g/cm^3, molar mass 187.443 g/mol
ion energy 30 keV, current 10 uA/cm^2
range 12.0 nm, straggle 4.0 nm, ratio a 3.00
sputter yield 5.0 atoms/ion
atomic density N = 9.558e+22 cm^-3
SATURATION
N/Y = 1.912e+22 cm^-3
N Rp/Y = 2.2939e+16 cm^-2
N Rp/Y = 229.4 ions/nm^2
full saturated dose = 2.2942e+16 cm^-2
fraction of ions reflected in model = 0.135 %
a = 1: excess over N Rp/Y = 8.3315 %
a = 2: excess over N Rp/Y = 0.4245 %
a = 3: excess over N Rp/Y = 0.0127 %
a = 4: excess over N Rp/Y = 0.0002 %
GROWTH (fluence, recession, retained dose, share of saturation)
1.147e+16 cm^-2, 6.0 nm, 1.125e+16 cm^-2, 49.03 %
2.294e+16 cm^-2, 12.0 nm, 1.989e+16 cm^-2, 86.70 %
4.588e+16 cm^-2, 24.0 nm, 2.294e+16 cm^-2, 99.99 %
6.882e+16 cm^-2, 36.0 nm, 2.294e+16 cm^-2, 100.00 %
fluence 1e+15 cm^-2: recession 0.523 nm, retained 99.83 %
fluence 1e+16 cm^-2: recession 5.231 nm, retained 98.60 %
99 % of saturation: fluence 3.433e+16 cm^-2, recession 17.96 nm
maximum reaches surface at 4.588e+16 cm^-2
PROFILE (depth; density at fluence N Rp/Y; steady density)
0 nm; 9.532e+21 cm^-3; 1.909e+22 cm^-3
6 nm; 1.656e+22 cm^-3; 1.784e+22 cm^-3
12 nm; 9.532e+21 cm^-3; 9.558e+21 cm^-3
16 nm; 3.032e+21 cm^-3; 3.033e+21 cm^-3
20 nm; 4.349e+20 cm^-3; 4.349e+20 cm^-3
NEGLECTED EFFECTS (change of saturated dose)
steady surface density over N = 20.0 %
mixing inputs: Ed 25 eV, jump 1.0 nm, damage 1000 eV/nm
displacements per atom over N Rp/Y = 38.4
mixing length D/v = 0.533 nm
mixing, equal sputtering: +4.4 %
mixing, implant half as easily sputtered: +8.9 %
swelling: +4.2 %
plasma tail, 20 % slower ions: -10.0 %
yield 4.0 instead of 5.0: +25.0 %
yield 6.0 instead of 5.0: -16.7 %
recession speed = 0.0327 nm/s
time to 99 % of saturation = 550 s
diffusivity that adds 5 % = 1.96e-16 cm^2/s
beam power = 0.30 W/cm^2
one face radiating, emissivity 0.8, surroundings 300 K: 522 K
\end{verbatim}
